# Why is the atom–dimer scattering length log-periodic, and where do the constants in the recombination rate come from?

For three identical bosons with a large two-body scattering length $a$, Efimov's radial law replaces the short-distance region by a reflection factor $e^{-2\eta+2i\theta}$. How does this lead to

$$a_{AD}=a\left[b_0+b_1\cot\left(s_0\ln\frac{a}{a_*}+i\eta\right)\right],\qquad \alpha=C\,\frac{\hbar a^4}{m}$$

for the atom–dimer scattering length and the three-body recombination constant? I would like to see $b_0$, $b_1$ and $C$ derived, the last for both signs of $a$, and to know what they imply for a Cs + Cs₂ relaxation resonance.

---

## Answer

Unitarity of the long-range motion fixes the cotangent form. The zero-range integral equation then fixes the constants: numerically at the atom–dimer threshold, and in closed form at the three-atom threshold.

### Premises and conventions

1. The atoms are three identical spinless bosons of mass $m$ with zero total angular momentum. The time dependence is $e^{-iEt/\hbar}$, and $\hbar=m=1$ except in the final rate formulas.
2. The pair interaction has zero range. When the separation $r$ of a pair goes to zero, $\psi\to F(\boldsymbol\rho)\,(1/r-1/a)$, where $\boldsymbol\rho$ points from the pair's centre of mass to the third atom. For $a>0$ this condition gives a shallow dimer of energy $-1/a^2$.
3. All other interactions are confined to hyperradii $R\lesssim R_0$, where $R^2=(r_{12}^2+r_{13}^2+r_{23}^2)/3$, and the limit $R_0/|a|\to0$ is taken. That region returns an infalling wave with the factor $e^{-2\eta+2i\theta}$, with $\eta\ge0$ and $\theta$ independent of $a$ and $E$. The missing fraction $1-e^{-4\eta}$ of the flux leaves as an atom and a deeply bound dimer.
4. Collisions take place in the limit of zero collision energy, in a dilute, non-degenerate gas. At atom density $n_A$ there are $\alpha n_A^3$ recombination events per unit volume and time. Shallow dimers relax to deep ones according to $dn_D/dt=-\beta n_An_D$.

### 1. The zero-range integral equation

Since $-\nabla_r^2(1/r)=4\pi\delta(\mathbf r)$, premise 2 puts a source at each pair coincidence:

$$\left(-\nabla_r^2-\tfrac34\nabla_\rho^2-E\right)\psi=4\pi\sum_{\text{pairs}}\delta(\mathbf r_{ij})\,F(\boldsymbol\rho_k).\tag{1}$$

Write $F(\boldsymbol\rho)=\int f(p)\,e^{i\mathbf p\cdot\boldsymbol\rho}\,d^3p/(2\pi)^3$ and solve (1) with the free Green function. At spectator momentum $p$, a pair's own source produces $f(p)\,e^{-\kappa r}/r\to f(p)(1/r-\kappa)$, with $\kappa=\sqrt{3p^2/4-E}$. The other two sources give equal contributions that are finite at $r=0$. Setting the whole finite part equal to $-f/a$ gives the Skorniakov–Ter-Martirosian equation

$$\left(\kappa-\frac1a\right)f(p)-8\pi\int\frac{d^3q}{(2\pi)^3}\,\frac{f(q)}{p^2+q^2+\mathbf p\cdot\mathbf q-E}=(2\pi)^3\delta(\mathbf p)\,\psi_0.\tag{2}$$

Here $\psi_0=1$ for three incident atoms at $E=0$, and $\psi_0=0$ for $E<0$. After the angular integration, the integral term, including its factor $8\pi$, is

$$\frac2\pi\int_0^\infty dq\,\frac qp\,\ln\frac{p^2+q^2+pq-E}{p^2+q^2-pq-E}\,f(q).$$

### 2. The waves at short distance

For $p\gg1/|a|$ and $p\gg\sqrt{|E|}$, both $1/a$ and $E$ drop out. With $f\propto g/p^2$, equation (2) becomes $\hat Lg=0$, where

$$\hat Lg(p)=g(p)-\int_0^\infty T\!\left(\ln\frac pq\right)g(q)\,\frac{dq}{q},\qquad T(u)=\frac{4}{\sqrt3\,\pi}\ln\frac{2\cosh u+1}{2\cosh u-1}.$$

This operator commutes with rescaling of $p$, so powers are its eigenfunctions: $\hat Lp^\nu=L(\nu)p^\nu$ for $|\mathrm{Re}\,\nu|<1$. To find $L$, write the logarithm in $T$ as $\int_{\pi/3}^{2\pi/3}\sin\omega\,d\omega/(\cosh u+\cos\omega)$ and use

$$\int_{-\infty}^\infty\frac{e^{\nu u}\sin\omega\,du}{\cosh u+\cos\omega}=\frac{2\pi\sin\omega\nu}{\sin\pi\nu}.$$

The integral over $\omega$ then gives

$$L(\nu)=1-\frac{8}{\sqrt3}\,\frac{\sin(\pi\nu/6)}{\nu\cos(\pi\nu/2)},\qquad L_0\equiv L(0)=-\frac{4\pi-3\sqrt3}{3\sqrt3}.\tag{3}$$

For $s>0$, $L(is)$ rises monotonically from $L_0<0$ to 1. It therefore has one zero, at $s_0=$ 1.00624, and the large-momentum solutions are $f\propto p^{-2\pm is_0}$.

Their Fourier transforms are $F\propto\rho^{-1\mp is_0}$, with complex-conjugate coefficients. Since $\psi\to F/r$, the wave functions are $\psi\propto R^{-2\mp is_0}$. Both have the same angular factor, because the hyperangular equation contains $s_0$ through $s_0^2$. The hyperradial flux is proportional to $R^5\,\mathrm{Im}(\psi^*\partial_R\psi)$, so the upper sign describes infall. Premise 3 thus reads

$$R^2\psi\propto(R/R_0)^{-is_0}+e^{-2\eta+2i\theta}(R/R_0)^{is_0},\qquad R_0\ll R\ll|a|.\tag{4}$$

In momentum space the same condition is

$$g\propto\cos\left[s_0\ln(p/\Lambda)-i\eta\right],\qquad \Lambda\propto e^{\theta/s_0}/R_0,\tag{5}$$

where the phase of the Fourier coefficient has been absorbed in $\Lambda$.

### 3. The radial law and the atom–dimer length

Take $a>0$ and $E=-1/a^2+3k^2/4<0$, with $k$ the atom–dimer wave number. The long-range region $R\sim a$ has two open channels. Channel 1 consists of the waves $(R/a)^{\pm is_0}$ on its inner side, and channel 2 of the atom–dimer waves on its outer side.

This region conserves probability and is invariant under time reversal. For flux-normalised waves its scattering matrix $s_{ij}$ is therefore unitary and symmetric. It contains no length besides $a$, so $s_{ij}$ is a function of $ka$.

Referred to the waves $(R/a)^{\pm is_0}$, the reflection factor in (4) is

$$Q=e^{-2\eta+2i\theta}(a/R_0)^{2is_0}.$$

Send in a unit wave in channel 2. The amplitude $c$ falling towards small $R$ returns as $Qc$, so $c=s_{12}+s_{11}Qc$. The outgoing atom–dimer amplitude is $S=s_{22}+s_{12}Qc$. Eliminating $c$ gives the radial law

$$S=s_{22}+\frac{s_{12}^2\,Q}{1-s_{11}Q}.\tag{6}$$

The element $s_{22}$ is the elastic amplitude for a fully absorbing core, $Q=0$. By the $s$-wave threshold law,

$$s_{22}=1-2ika\,(b_0-ib_1)+O(k^2),$$

which defines two real numbers $b_0$ and $b_1$. Unitarity now supplies two relations. Normalisation of the second row gives $|s_{12}|^2=1-|s_{22}|^2\to4kab_1$, so $b_1\ge0$ and $|s_{11}|\to1$. Orthogonality of the rows, $s_{11}s_{12}^*+s_{12}s_{22}^*=0$, gives $s_{12}^2\to-4kab_1s_{11}$.

Because $s_{11}$ is a pure phase at threshold, we can define a length $a_*\propto1/\Lambda$ by

$$s_{11}Q=e^{2i\zeta_*},\qquad \zeta_*=s_0\ln(a/a_*)+i\eta.$$

Insert these relations in (6) and use $e^{2i\zeta}/(1-e^{2i\zeta})=(i\cot\zeta-1)/2$. The two real terms $\mp2kab_1$ cancel, leaving $S=1-2ika(b_0+b_1\cot\zeta_*)$. Comparison with the definition $S=1-2ika_{AD}$ yields

$$\boxed{a_{AD}=a\left[b_0+b_1\cot\left(s_0\ln\frac a{a_*}+i\eta\right)\right]}\tag{7}$$

Thus $a_{AD}/a$ repeats when $a$ is multiplied by $e^{\pi/s_0}=$ 22.7, and $a_*$ is defined up to powers of this factor.

The inelastic cross section is $\pi(1-|S|^2)/k^2=-4\pi\,\mathrm{Im}\,a_{AD}/k$. The reduced mass is $2m/3$, so the relative velocity is $3\hbar k/2m$ and $\beta=-6\pi\hbar\,\mathrm{Im}\,a_{AD}/m$. With

$$\cot(\vartheta+i\eta)=\frac{\sin2\vartheta-i\sinh2\eta}{2(\sin^2\vartheta+\sinh^2\eta)},\tag{8}$$

the relaxation constant is

$$\beta=\frac{3\pi b_1\sinh2\eta}{\sin^2[s_0\ln(a/a_*)]+\sinh^2\eta}\,\frac{\hbar a}{m}.\tag{9}$$

### 4. The numbers $b_0$ and $b_1$

Measure lengths in units of $a$ and set $E=-1$. At large distance $F\to1-a_{AD}/\rho$. We therefore write

$$f=(2\pi)^3\delta(\mathbf p)-\frac{4\pi y}{p\kappa},\qquad a_{AD}=\lim_{p\to0}p\,y.$$

Substitute $p=(2/\sqrt3)\sinh\xi$ and $q=(2/\sqrt3)\sinh\xi'$. Then $\kappa=\cosh\xi$, and the arguments of the logarithm factorise:

$$3(p^2+q^2\pm pq+1)=[2\cosh(\xi-\xi')\pm1]\,[2\cosh(\xi+\xi')\mp1].$$

Equation (2) becomes

$$\left(1-\frac1{\cosh\xi}\right)y(\xi)-\int_0^\infty\left[T(\xi-\xi')-T(\xi+\xi')\right]y(\xi')\,d\xi'=-4\sqrt3\,w(\xi),\tag{10}$$

where $w=\sinh\xi/(4\cosh^2\xi-1)$ comes from the delta function.

As $\xi\to0$, the first term tends to $\sqrt3\,a_{AD}\,\xi/4$ and the right side to $-4\xi/\sqrt3$. The kernel tends to $-2\xi T'(\xi')=32\,\xi\,w(\xi')/(\sqrt3\,\pi)$. Equating the terms linear in $\xi$ and restoring $a$ gives

$$\frac{a_{AD}}a=-\frac{16}3+\frac{128}{3\pi}\int_0^\infty w\,y\,d\xi.\tag{11}$$

On the midpoint grid $\xi_j=(j+\tfrac12)\Delta$, $j=0,\dots,N-1$, equation (10) is a linear system of size $N$. At large $\xi$ it is real and invariant under shifts of $\xi$. Ending the grid at $N\Delta\gg1$ therefore imposes (5) with $\eta=0$ and $\Lambda\propto e^{N\Delta}$. By (7), the output of (11) has the form $b_0+b_1\cot(s_0N\Delta+\text{const})$, and three values of $N$ fix the three unknowns.

With $\Delta=$ 0.4 and $N=36,38,40$, the result is

**$b_0=$ 1.50 and $b_1=$ 2.07.**

Repeating the calculation with $\Delta=$ 0.35 and $N=40,42,44$ reproduces both within one part in a thousand. The coefficient in (9) is $3\pi b_1=$ 19.5.

### 5. Recombination as a flux

Now take $E=0$ and $\psi_0=1$. The delta function in (2) is balanced by writing

$$f=-a(2\pi)^3\delta(\mathbf p)+\frac{8\pi a^2}{p^2}\,g(x),\qquad x=-\frac{\sqrt3}{2}\,ap,$$

and what remains is

$$g+x\hat Lg=1.\tag{12}$$

Equation (15) below shows that the terms of $f$ that are singular at $p=0$ are real. The imaginary part of the source in (1) therefore has the finite total strength $3\cdot4\pi\,\mathrm{Im}f(0)$, where $\mathrm{Im}f(0)$ means the limit $p\to0$.

At $E=0$, equation (1) is a Poisson equation in six dimensions. Its current is $2\,\mathrm{Im}(\psi^*\nabla\psi)$, with $\nabla$ scaled so that the kinetic operator is $-\nabla^2$. Far away in the three-atom channel $\psi\to1$, and the current reduces to $2\nabla\,\mathrm{Im}\,\psi$. By Gauss's theorem the net inward flux in this channel is $24\pi\,\mathrm{Im}f(0)$.

For three atoms in different momentum states, the symmetrised incident wave has amplitude $3!/\sqrt{3!}=\sqrt6$ at threshold, which multiplies the flux by 6. The number of triples supplies the factor $n_A^3/6$. The two factors of 6 cancel, so

$$\alpha=24\pi\,\mathrm{Im}f(0).\tag{13}$$

### 6. Solving the zero-energy equation

Start with $a<0$, so that $x>0$. Seek a solution of the homogeneous equation $h+x\hat Lh=0$ as a superposition of powers,

$$h(x)=\int_{\mathrm{Re}\,\nu=1/2}\frac{d\nu}{2\pi i}\,H(\nu)\,x^\nu.$$

The operator $x\hat L$ turns $x^\nu$ into $L(\nu)x^{\nu+1}$. Shifting the contour by one unit shows that $h$ is a solution if $H$ has no poles in between and

$$H(\nu+1)=-L(\nu)H(\nu).\tag{14}$$

For $0<\mathrm{Re}\,\nu<1$, such a function is

$$H(\nu)\propto\frac{\Gamma(\nu-is_0)\,\Gamma(\nu+is_0)\,\Gamma(2-\nu)}{\Gamma(1+\nu)}\,e^{\chi(\nu)},$$

$$\chi(\nu)=-\frac12\int_{-\infty}^\infty\ln M(s)\,\cot\pi(\nu-is)\,ds,\qquad M(s)=L(is)\,\frac{s^2+1}{s^2-s_0^2}.$$

The integral converges because $M$ is positive and $\ln M=O(s^{-2})$. To verify (14), go from $\nu=is$ to $1+is$. The gamma functions change by the factor $(s_0^2-s^2)/(1+s^2)$, while the pole of the cotangent gives $\chi(1+is)-\chi(is)=\ln M(s)$. The product of the two factors is $-L(is)$, as required.

Equation (14) continues $H$ beyond the strip. Normalise it to $H(0)=1$. It then has these properties:

- It is real for real $\nu$, and $H(1)=-L_0$.
- It has simple poles at $\nu=\pm is_0$, whose residues we call $A$ and $A^*$.
- Its first pole to the right is at $\nu=2$. Near $\nu=1$, (3) gives $L\simeq8/[\sqrt3\,\pi(\nu-1)]$, so near $\nu=2$ we have $H\simeq-\gamma/(\nu-2)$ with $\gamma=8(4\pi-3\sqrt3)/(9\pi)$.
- By Stirling's formula it falls as $e^{-\pi|\mathrm{Im}\,\nu|}$, so $h$ is analytic for $|\arg x|<\pi$.

Multiplying $H$ by a function of period 1 preserves (14). This suggests the second function

$$v(x)=\int_{\mathrm{Re}\,\nu=1/2}\frac{d\nu}{2\pi i}\,\pi\cot(\pi\nu)\,H(\nu)\,x^\nu.$$

The contour shift now crosses a pole at $\nu=1$, which gives $v+x\hat Lv=-H(1)x=L_0x$. Since $\hat L1=L_0$, the function $g_1=1-v$ solves (12).

For large $x$, move the contours to the left, past $\nu=\pm is_0$ and $\nu=0$. With $\varphi=s_0\ln x+\arg A$,

$$h\to2|A|\cos\varphi,\qquad g_1\to-2\pi|A|\coth(\pi s_0)\sin\varphi.$$

For small $x$, move them to the right, past $\nu=1$ and $\nu=2$:

$$h\to\gamma x^2,\qquad g_1\to1-L_0x-\gamma x^2\ln x+d\,x^2.$$

The logarithm comes from the double pole of $H\cot\pi\nu$ at $\nu=2$, and $d$ is a real constant.

The short-distance condition (5) requires $g\propto\cos(\varphi-\zeta)$ at large $x$, where

$$\zeta=s_0\ln\frac a{a_-}+i\eta,\qquad a_-=-\frac{2}{\sqrt3\,\Lambda}\,e^{-(\arg A)/s_0}.$$

Expanding this cosine selects the combination $g=g_1-\pi\coth(\pi s_0)\cot\zeta\;h$. At small $x$ it behaves as

$$g\to1-L_0x+x^2\left[d-\gamma\ln x-\pi\gamma\coth(\pi s_0)\cot\zeta\right].\tag{15}$$

Because $x^2=3a^2p^2/4$, the square bracket enters $f$ with the factor $6\pi a^4$. Equation (13) then gives $\alpha=C\hbar a^4/m$ with

$$C=-C_0\left[\frac{\arg x}{\pi}+\coth(\pi s_0)\,\mathrm{Im}\cot\zeta\right],\tag{16}$$

where $C_0=144\pi^3\gamma=128\pi^2(4\pi-3\sqrt3)=$ 9311.

### 7. The two signs of $a$

**Negative $a$.** Here $\arg x=0$, and (8) gives

$$\boxed{C=\frac{64\pi^2(4\pi-3\sqrt3)\coth(\pi s_0)\,\sinh2\eta}{\sin^2[s_0\ln(a/a_-)]+\sinh^2\eta}}\tag{17}$$

The constant multiplying $\sinh2\eta$ is 4672. The peaks of $C$ lie at $a=a_-e^{n\pi/s_0}$ with integer $n$. At these points, and for $\eta=0$, the homogeneous solution $h$ satisfies (5) by itself, so a trimer lies at the three-atom threshold.

**Positive $a$.** The factor $\kappa-1/a$ in (2) now vanishes at $p=2/(\sqrt3\,a)$, the momentum of an atom recoiling from a shallow dimer. The outgoing-wave prescription $E\to E+i0$ is equivalent, at this pole, to $a\to a-i0$. Hence $\arg x$ approaches $\pi$ from below.

The functions $h$ and $v$ are analytic for $|\arg x|<\pi$, and the steps of section 6 hold along each ray in that sector. We can therefore continue (16) to $\arg x=\pi$, where

$$\zeta=\vartheta+i(\eta+\pi s_0),\qquad \vartheta=s_0\ln(a/|a_-|).$$

Using (8) once more,

$$C=C_0\left[\frac{\coth(\pi s_0)\,\sinh(2\pi s_0+2\eta)}{2\left[\sin^2\vartheta+\sinh^2(\pi s_0+\eta)\right]}-1\right].$$

On a common denominator this becomes

$$\boxed{C=C_0\,\frac{\cos^2\vartheta+\sinh^2\eta+\tfrac12\coth(\pi s_0)\sinh2\eta}{\sin^2\vartheta+\sinh^2(\pi s_0+\eta)}}\tag{18}$$

This counts recombination into shallow and deep dimers together, since (13) is the total loss from the three-atom channel.

For $\eta=0$ no deep dimers form, and $C=C_0\cos^2\vartheta/(\sin^2\vartheta+\sinh^2\pi s_0)$. It vanishes at $a=|a_-|e^{(n+1/2)\pi/s_0}$. At $a=|a_-|e^{n\pi/s_0}$ it reaches its maximum,

$$C_{\max}=\frac{128\pi^2(4\pi-3\sqrt3)}{\sinh^2\pi s_0},$$

which equals 67.1.

### 8. A Cs + Cs₂ relaxation resonance

Model the atoms as identical bosons of mass 132.905 amu, with the assumed parameters $a_*=$ 20 nm and $\eta=$ 0.1. The numbers below belong to this model. Equations (7)–(9) give:

| $a/a_*$ | $a$ (nm) | $\mathrm{Re}\,a_{AD}$ (nm) | $\mathrm{Im}\,a_{AD}$ (nm) | $\beta$ (cm³/s) |
|---|---|---|---|---|
| $1/2$ | 10 | −9.08 | −4.93 | 4.44 × 10⁻¹¹ |
| $1$ | 20 | 30.0 | −415 | 3.74 × 10⁻⁹ |
| $2$ | 40 | 156 | −19.7 | 1.78 × 10⁻¹⁰ |
| $e^{\pi/2s_0}$ | 95.3 | 143 | −19.6 | 1.77 × 10⁻¹⁰ |

The real part of $a_{AD}$ is negative at $a_*/2$ and positive at $2a_*$. At $a=a_*$ the cotangent equals $-i\coth\eta$, so

$$a_{AD}=a_*(b_0-ib_1\coth\eta),\qquad \beta=6\pi b_1\coth\eta\;\frac{\hbar a_*}{m}.$$

The ratio $\beta/a$ has its maximum there and its minimum in the last row of the table. The two differ by the factor $\coth^2\eta=$ 101.

At a fixed atom density of 10¹¹ cm⁻³, the dimer lifetime $1/(\beta n_A)$ at $a=a_*$ is 0.00268 s. The next resonance lies at $a=a_*e^{\pi/s_0}=$ 454 nm, where $\beta$ is larger by the factor 22.7.